# Locating the Electron-Hole Crossover in a Long Graphene Transistor

## The problem

A graphene channel of length $L$ and width $W$ lies over one gate, separated from it by an insulator of capacitance $C$ per area. The source is at $x=0$ and the drain at $x=L$. The channel potential $V(x)$ runs from $V_S$ to $V_D$, and the gate is at $V_G$. The sheet is locally neutral where the gate-to-channel voltage equals $V_0$. The local overdrive is

$$u(x)=V_G-V_0-V(x),$$

with end values $u_S=V_G-V_0-V_S$ and $u_D=V_G-V_0-V_D$. Where $u>0$ the mobile carriers are electrons, and where $u<0$ they are holes.

Let $u_S>0>u_D$, so that electrons fill the source side and holes the drain side. Find the position $x_0$ at which the net mobile charge changes sign, in terms of $u_S$, $u_D$ and $L$. Evaluate it for $L=50$ µm, $V_G=4$ V, $V_0=1$ V, $V_S=0$ and $V_D=5$ V.

The model is as follows.

- The channel is much longer than the insulator is thick, so the charge at $x$ depends on $u(x)$ alone (gradual-channel approximation).
- Electrons and holes have the same constant mobility $\mu$.
- There are no residual or thermal carriers: the carrier density vanishes at neutrality.
- The capacitance is purely geometric. The Fermi energy of the graphene is neglected beside $eu$, and diffusion is neglected with it.
- Electrons and holes recombine within a distance much shorter than $L$, so they hardly overlap.
- The contacts are ideal and the gate does not leak.

## A tempting solution

The overdrives at the ends are

$$u_S=4-1-0=3\ \text{V},\qquad u_D=4-1-5=-2\ \text{V}.$$

The crossover is the point where $u=0$, so the potential must have risen by 3 V out of the total 5 V. The mobility is the same everywhere, and the two carrier types replace one another smoothly. The channel therefore looks like a uniform resistor, along which the potential rises linearly:

$$u(x)=u_S-(u_S-u_D)\frac{x}{L}.$$

Setting $u=0$ gives

$$\frac{x_0}{L}=\frac{u_S}{u_S-u_D}=\frac{3}{5}=0.6,$$

or 30 µm from the source.

## Where it fails

The first half of the argument is sound: the crossover does lie where the potential has risen by 3 V. The fault is the uniform resistor. Equal mobility does not mean equal conductivity, because conductivity also contains the carrier density, and the density follows $|u|$.

Charge conservation exposes the contradiction. In a steady state without gate leakage, the same current must pass through every cross-section. A linear potential has the same slope everywhere, so the current it drives is proportional to the local density. That current would be proportional to 3 at the source, to 2 at the drain and to 0 at the crossover. No steady state has these three values at once. The slope must instead be steep where carriers are few and gentle where they are many.

## The right solution

**Local current.** The mobile charge per area is $-Cu$. On the electron side the density is $n=Cu/e$. On the hole side it is $p=-Cu/e$, which is positive because $u<0$ there. Both cases are covered by

$$n+p=\frac{C|u|}{e}.$$

The electric field along $x$ is $-dV/dx$, which is negative because the potential rises towards the drain. Electrons drift against the field, with velocity $+\mu\,dV/dx$. Their charge is $-e$, so their current along $+x$ is $-e n\mu\,dV/dx$ per width. Holes drift with the field, at velocity $-\mu\,dV/dx$. Their charge is $+e$, so their current along $+x$ is $-e p\mu\,dV/dx$ per width. The two currents have the same sign. Counting $I$ as positive from drain to source,

$$I=W\mu C|u|\frac{dV}{dx}.$$

Since $V_G$ and $V_0$ do not depend on $x$, $dV/dx=-du/dx$, and

$$I=-W\mu C|u|\frac{du}{dx}.$$

The modulus matters. With $u$ in its place, the current would reverse at the crossover, and charge would pile up there.

**Integration up to the crossover.** The current is the same at every $x$, so it comes out of the integral over $x$. Between the source and $x_0$ the overdrive falls from $u_S$ to zero and $|u|=u$:

$$I x_0=-W\mu C\int_{u_S}^{0}u\,du=W\mu C\,\frac{u_S^2}{2}.$$

**Integration beyond it.** Between $x_0$ and the drain, $u$ falls from zero to $u_D<0$ and $|u|=-u$:

$$I(L-x_0)=-W\mu C\int_{0}^{u_D}(-u)\,du=W\mu C\,\frac{u_D^2}{2}.$$

**The position.** Adding the two equations removes $x_0$ and gives the current:

$$I=\frac{W\mu C}{2L}\left(u_S^2+u_D^2\right).$$

Dividing the first equation by the sum removes $I$ and the common factor $W\mu C/2$:

$$\boxed{\frac{x_0}{L}=\frac{u_S^2}{u_S^2+u_D^2}}$$

The squares have a simple origin. The length of a region is proportional to the voltage across it times the average conductivity met along that voltage. On the electron side the voltage is $u_S$, and the average of $|u|$ over it is $u_S/2$. On the hole side the two factors are $|u_D|$ and $|u_D|/2$. Each overdrive thus enters twice, once as a voltage and once as a density.

**Numbers.** The squares are 9 V² and 4 V², so

$$\frac{x_0}{L}=\frac{9}{9+4}=0.6923,\qquad x_0=0.6923\times 50\ \text{µm}=34.6\ \text{µm}.$$

The linear estimate was 4.6 µm too close to the source.

The result was tested by integrating the local current equation numerically and adjusting the current until the drain overdrive came out at $-2$ V. To keep the slope finite, $|u|$ was replaced by $\sqrt{u^2+\delta^2}$ with $\delta=2$ mV. The sign change fell at 0.692307 of the length, against 0.692308 from the formula.

## The profile and its singular point

Integrating from the source to a general $x<x_0$ gives $Ix=W\mu C(u_S^2-u^2)/2$. Inserting the current and solving for $u^2$,

$$u^2=u_S^2-(u_S^2+u_D^2)\frac{x}{L}.$$

Since $u_S^2=(u_S^2+u_D^2)x_0/L$, this is

$$u^2=(u_S^2+u_D^2)\,\frac{x_0-x}{L}.$$

On the hole side, integration from $x_0$ to $x$ gives the same expression with $x-x_0$. Hence, on both sides,

$$|u|=\sqrt{(u_S^2+u_D^2)\frac{|x-x_0|}{L}}.$$

The slope of the potential follows from the local current equation:

$$\frac{dV}{dx}=\frac{I}{W\mu C|u|}=\frac{u_S^2+u_D^2}{2L|u|}.$$

It diverges at the crossover as $|x-x_0|^{-1/2}$. The integral of this power across $x_0$ is finite, so the voltage stays finite and $x_0$ is well defined. The infinite field belongs to the assumption of zero density, and a real sheet does not have it.

The mean field on the electron side is $3\ \text{V}/34.6\ \text{µm}=0.87$ kV/cm. On the hole side, 2 V drop over 15.4 µm, which gives 1.3 kV/cm. The ratio is 1.5, the inverse ratio of the overdrives: the side with fewer carriers needs the larger field to carry the same current.

## Other biases and limiting cases

**Crossover at an end.** If $u_D\to0$ from below, $x_0\to L$ and the neutral point sits at the drain. If $u_S\to0$ from above, $x_0\to0$. Beyond these limits both overdrives have the same sign and no crossover exists, although the boxed expression would still return a number between 0 and 1. For $u_S=3$ V and $u_D=1$ V it would return 0.9, while the whole channel contains electrons. The integral of $|u|$ is then $(u_S^2-u_D^2)/2$, so the squares subtract in the current. Opposite signs must be checked before the formula is used.

**Reversed polarity.** If $u_S<0<u_D$, holes fill the source side and the current flows the other way. The magnitudes of the two integrals remain $u_S^2/2$ and $u_D^2/2$, so the position formula is unchanged.

**Placing the crossover.** Let a fraction $f=x_0/L$ be wanted at fixed $V_{DS}=V_D-V_S>0$. Dividing $f$ by $1-f$ and taking the positive root gives

$$\frac{u_S}{|u_D|}=\sqrt{\frac{f}{1-f}}.$$

Since $u_S+|u_D|=V_{DS}$,

$$u_S=V_{DS}\frac{\sqrt f}{\sqrt f+\sqrt{1-f}}.$$

For the middle of the channel, $u_S=2.5$ V and $V_G=V_0+V_S+u_S=3.5$ V. For $f=0.9$ the ratio is $\sqrt9=3$, so $u_S=\tfrac34\times5=3.75$ V and $V_G=4.75$ V.

The central position also marks the smallest current at fixed $V_{DS}$. Writing $a=u_S$ and $b=|u_D|$, with $a+b=V_{DS}$,

$$a^2+b^2=\frac{(a+b)^2+(a-b)^2}{2}=\frac{V_{DS}^2+(a-b)^2}{2},$$

which is least for $a=b$.

**Sensitivity to the gate.** At fixed $V_{DS}$, raising $V_G$ raises $a$ and lowers $b$ equally, so $db/da=-1$. Then

$$\frac{df}{da}=\frac{2a(a^2+b^2)-a^2(2a-2b)}{(a^2+b^2)^2}=\frac{2ab(a+b)}{(a^2+b^2)^2}.$$

For the example this is $2\cdot3\cdot2\cdot5/13^2=0.36$ per volt, or about 18 µm per volt. An error of 0.1 V in $V_0$ therefore moves the predicted crossover by about 1.8 µm.

## What the neglected effects do

These estimates use $W=10$ µm, $\mu=2000$ cm²/Vs and 30 nm of SiO₂ with relative permittivity 3.9. The capacitance is 115.1 nF/cm², or 0.1151 µF/cm². The electron density at the source is $2.2\times10^{12}$ cm⁻² and the hole density at the drain $1.4\times10^{12}$ cm⁻². The current is 29.9 µA per µm of width, or 0.30 mA in total.

**Unequal mobilities.** If electrons have mobility $\mu_n$ and holes $\mu_p$, each of the two integrals keeps its own mobility, and the same division gives

$$\frac{x_0}{L}=\frac{\mu_n u_S^2}{\mu_n u_S^2+\mu_p u_D^2}.$$

With $\mu_p=0.8\,\mu_n$ this is $9/(9+3.2)=0.738$. The crossover moves 2.3 µm towards the drain, because the hole region has become more resistive per length and needs less length for its 2 V.

**Residual density.** Charge disorder leaves carriers at neutrality. A simple description replaces $|u|$ by $\sqrt{u^2+\delta^2}$, where $\delta=en_0/C$ and $n_0$ is the residual density. The integral from zero to an overdrive of magnitude $a$ becomes

$$F(a)=\int_0^a\sqrt{u^2+\delta^2}\,du=\frac12\left[a\sqrt{a^2+\delta^2}+\delta^2\,\text{arsinh}\frac{a}{\delta}\right],$$

and the crossover fraction is $F(u_S)/[F(u_S)+F(|u_D|)]$. For $\delta\ll a$, $F\to a^2/2$ and the boxed result returns. For $\delta\gg a$ the square root is nearly constant, $F\to\delta a$, and the fraction becomes $u_S/(u_S+|u_D|)$. This is the tempting answer. It holds when background carriers greatly outnumber those induced by the gate, since the channel then approaches a uniform resistor. At $\delta=3$ V, where the background equals the induced density at the source, the fraction is still 0.617. For a rough $n_0=2\times10^{11}$ cm⁻², well below the densities at the ends, the fraction is 0.686, a shift of 0.3 µm towards the source.

**Thermal carriers and quantum capacitance.** At 300 K, part of the overdrive is spent on moving the Fermi level in the graphene bands, and thermal carriers remain at neutrality. With both included, a band velocity of $10^8$ cm/s, and the current driven by the gradient of a Fermi level common to electrons and holes, the fraction is 0.691. This combined shift is below 0.1 µm, but only because two effects largely cancel. Thermal carriers alone move the crossover about 0.17 µm towards the source, and quantum capacitance alone, at zero temperature, moves it about 0.18 µm towards the drain; the two do not simply add. The third digit depends on the band velocity: $1.1\times10^8$ cm/s gives 0.692.

**Velocity saturation.** The drift speed $\mu\,dV/dx$ of the ideal model exceeds a rough saturation speed $v_s=3\times10^7$ cm/s where

$$|u|<\frac{\mu(u_S^2+u_D^2)}{2Lv_s}=0.087\ \text{V}.$$

By the square-root profile, this zone is 0.06 µm wide in total. To include saturation, let the drift speed be $\mu V'/(1+\mu V'/v_s)$, where $V'=dV/dx$. If $Cg(u)$ is the total carrier charge per area, then

$$I\left(1+\frac{\mu V'}{v_s}\right)=W\mu C\,g\,V'.$$

Integration from source to crossover adds $\mu u_S/v_s$ to $x_0$ on the left, and integration over the whole channel adds $\mu V_{DS}/v_s$ to $L$. The right-hand integrals are those of the unsaturated problem, whose fraction is called $f_T$. Therefore

$$\frac{x_0+\mu u_S/v_s}{L+\mu V_{DS}/v_s}=f_T.$$

With $r=\mu V_{DS}/(v_sL)=1/15$,

$$\frac{x_0}{L}=f_T(1+r)-r\frac{u_S}{V_{DS}}.$$

Taking $f_T=0.6907$ from the thermal calculation gives $0.7367-0.0400=0.6967$, which lies 0.3 µm closer to the drain than the thermal result without saturation. The size depends on the law chosen: the sharper form $\mu V'/\sqrt{1+(\mu V'/v_s)^2}$ gives only 0.03 µm. This law needs some carriers at neutrality: a speed limited to $v_s$ cannot carry a finite current at zero density. At 300 K the thermal carriers suffice in this example.

**Contacts.** A rough contact resistance of 500 Ω µm at each end takes 0.015 V from each overdrive. The fraction becomes $2.985^2/(2.985^2+1.985^2)=0.693$, a shift of less than 0.1 µm.

**The neighbourhood of the crossover.** At one oxide thickness from $x_0$ the ideal overdrive is 0.088 V. Within that distance $u$ changes by as much as its own value, so the local relation between charge and overdrive is unreliable there. The two sides together make up 60 nm of a 50 µm channel. For recombination, a rough time of 1 ps at the saturation speed gives a length of 0.3 µm, or 0.6% of $L$. A much longer recombination time or a much shorter channel would remove the basis for separate electron and hole regions.

**Oxide and heating.** The largest gate-to-channel voltage, 4 V, gives an oxide field of 1.3 MV/cm. This is well below the breakdown field of good SiO₂, roughly 10 MV/cm. For a triangular barrier of about 3 eV and a tunnelling mass of 0.4 electron masses, the tunnelling factor is about $e^{-168}$; leakage through defects is not covered. The dissipated power, averaged over the channel, is 299 W/cm². If it were spread evenly, conduction through the oxide and spreading into a silicon substrate would give an estimated temperature rise of 0.3 K. The heating is in fact strongest at the crossover, where the field peaks, so the local rise there is larger: with conduction through oxide and silicon only, roughly 3 K for the ideal singular field and roughly 0.8 K when thermal carriers keep the field finite. Heat flow along the graphene, for a rough sheet thermal conductance of $2\times10^{-7}$ W/K, roughly halves the first figure. Velocity saturation and a graphene–oxide boundary resistance of order $10^{-8}$ m²K/W raise the second to about 1 K.

## Comparison with real devices

The mobility and residual density are rough values of the order found for graphene on SiO₂. The 50 µm channel is long for a transistor, and was chosen so that the ends and the crossover zone take up little of it. The oxide is thinner than the back-gate oxides of several hundred nanometres often used with graphene; a thicker one lowers $C$ and makes the same residual density count for more. With 300 nm of SiO₂ and the same voltages, $\delta$ becomes 2.8 V and the fraction falls to 0.619. Thermal carriers with quantum capacitance, without any residual density, give 0.623. Both values lie nearer the linear estimate 0.6 than the boxed 0.692, so the boxed formula requires end overdrives much larger than $e/C$ times the carrier density at neutrality. Real sheets need not have equal electron and hole mobilities, and they do have residual carriers. For the values tried here, these departures move the predicted 34.6 µm by $+2.3$ µm and $-0.3$ µm respectively. Density-dependent mobility, trapped charge that changes during a measurement, and large-scale inhomogeneity were not sized. The figure of 34.6 µm is thus the result of the ideal model, and a prediction for a particular device would need its measured $V_0$, mobility ratio, gate capacitance and residual density first.

## Numbers as computed

```
Channel length: 50 um
Channel width: 10 um
Oxide thickness: 30 nm
Oxide relative permittivity: 3.9
Mobility: 2000 cm2/Vs
Gate voltage: 4 V
Neutrality voltage V0: 1 V
Source voltage: 0 V
Drain voltage: 5 V
Source overdrive: 3 V
Drain overdrive: -2 V
Source overdrive squared: 9 V2
Drain overdrive squared: 4 V2
Crossover fraction, formula: 0.692308
Crossover fraction, integration: 0.692307
Crossover position: 34.62 um
Fraction for a linear potential drop: 0.6
Gate capacitance: 115.1 uF/cm2
Electron density at source: 2.155e+12 cm^-2
Hole density at drain: 1.437e+12 cm^-2
Current per width: 29.93 uA/um
Total current: 0.2993 mA
Mean field, electron part: 0.8667 kV/cm
Mean field, hole part: 1.3 kV/cm
Gate voltage for crossover at 0.5 L: 3.5 V
Gate voltage for crossover at 0.9 L: 4.75 V
Temperature: 300 K
Fermi velocity, rough: 1e+08 cm/s
Fraction with thermal and quantum terms: 0.6907
Saturation velocity, rough: 3e+07 cm/s
Fraction with velocity saturation added: 0.6967
Residual density, rough: 2e+11 cm^-2
Fraction with residual density only: 0.686
Contact resistance, each, rough: 500 ohm um
Voltage drop at each contact: 0.01479 V
Fraction with contact resistance only: 0.6934
Hole-to-electron mobility ratio tried: 0.8
Fraction with unequal mobilities only: 0.7377
Overdrive where drift speed reaches saturation: 0.08667 V
Width of zone above saturation speed: 0.05778 um
Overdrive one oxide thickness from crossover: 0.08832 V
Recombination time, rough: 1 ps
Recombination length, rough: 0.3 um
Largest oxide field: 1.333 MV/cm
Tunnel barrier, rough: 3 eV
Tunnel mass, rough: 0.4 electron masses
Tunnelling exponent: 168.4
Oxide thermal conductivity, rough: 1.4 W/mK
Silicon thermal conductivity, rough: 130 W/mK
Power per area: 299.3 W/cm2
Estimated temperature rise: 0.32 K
```
